# Following the phases of an oxygen-open system as oxygen potential falls

## Definitions and conventions

Two metals A and B form solid compounds with oxygen. A formula unit of phase $j$ contains $N_{A,j}$, $N_{B,j}$ and $N_{O,j}$ atoms and has formation energy $E_j$, measured at 0 K from the elements, oxygen being counted as half an O$_2$ molecule. The oxygen potential $\mu$ is the free energy per oxygen atom in the reservoir, from the same origin. It is negative under ordinary conditions. Energies are in eV.

The number of metal atoms in a formula unit is $M_j=N_{A,j}+N_{B,j}$. Three ratios describe a phase:

$$x_j=\frac{N_{B,j}}{M_j},\qquad e_j=\frac{E_j}{M_j},\qquad r_j=\frac{N_{O,j}}{M_j}.$$

The phases are taken as stoichiometric bulk solids in full equilibrium. The metals stay in the sample and oxygen comes and goes. The pressure-volume work of the solids is neglected, and so at first are their thermal free energies.

If the sample takes up $N_O$ oxygen atoms, the reservoir's free energy falls by $\mu N_O$. The quantity to minimise is therefore the Legendre transform $E-\mu N_O$ of the solid's energy, at fixed numbers of A and B.

## The naive scheme and its failure

A closed phase diagram is built from energies per atom. The obvious extension is to replace $E_j$ by $E_j-\mu N_{O,j}$, divide by all atoms as before, and take the lower convex hull against $x$.

Try this on B$_2$O$_3$ ($E=-6.6$) and B$_3$O$_4$ ($E=-9.4$) at $\mu=-0.5$. The transformed energies per formula unit are

$$-6.6+3(0.5)=-5.1,\qquad -9.4+4(0.5)=-7.4 .$$

Per atom they are $-5.1/5=-1.02$ and $-7.4/7=-1.06$, so the scheme selects B$_3$O$_4$. But six B atoms can form three units of B$_2$O$_3$, at $-15.3$, or two units of B$_3$O$_4$, at $-14.8$. The first is lower, and the scheme has chosen the wrong oxide.

The fault is in the denominator. The two alternatives hold the same number of B atoms but different numbers of atoms in all, 15 and 14. An energy per atom compares samples of equal total size, and total size is no longer conserved.

## Normalising by what is conserved

Let $n_j\ge0$ be the number of formula units of phase $j$ in a sample with $b_A$ and $b_B$ metal atoms. The equilibrium problem is

$$\Phi=\min_{n_j\ge0}\sum_j n_j(E_j-\mu N_{O,j}),\qquad \sum_j n_jN_{A,j}=b_A,\quad \sum_j n_jN_{B,j}=b_B .$$

Put $M=b_A+b_B$ and let $w_j=n_jM_j/M$ be the share of the metal atoms held by phase $j$. Adding the two constraints and dividing by $M$ gives $\sum_jw_j=1$. Dividing the second alone by $M$ gives $\sum_jw_jx_j=b_B/M=x$. Since $n_j=Mw_j/M_j$, the objective becomes

$$\frac{\Phi}{M}=\min_{w_j\ge0}\sum_jw_j\,\varphi_j,\qquad \varphi_j(\mu)=\frac{E_j-\mu N_{O,j}}{M_j}=e_j-\mu r_j .$$

The shares are non-negative and sum to one, so the attainable pairs $(x,\Phi/M)$ are the convex combinations of the points $(x_j,\varphi_j)$. The lowest attainable value at each $x$ is their lower convex hull. A vertex is a stable phase, and a segment is a mixture of its two end phases. If each phase were weighted by all its atoms, oxygen included, the weights would add up to the total number of atoms. That number varies with the oxygen content, so there would be no fixed divisor and this step would fail.

With one metal, $x$ has a single value and the hull reduces to the smallest $\varphi_j$. With $m$ metals there are $m-1$ independent ratios and the segments become simplices.

Oxygen gas has $M=0$ and cannot be plotted. It enters as a bound. Condensing $n$ molecules of O$_2$ at zero energy changes the objective by $-2\mu n$, which falls without limit if $\mu>0$. In this model, which neglects the pressure-volume work of condensed phases, the diagram therefore exists for $\mu\le0$.

## The example at one potential

The model has ten phases at 1200 K. The elements have $E=0$, and the compounds, per formula unit, have:

| phase | $E$ (eV) | phase | $E$ (eV) |
|---|---|---|---|
| AB | −0.6 | B$_2$O$_3$ | −6.6 |
| A$_2$O$_3$ | −11.0 | BA$_2$O$_4$ | −13.8 |
| BO | −2.5 | ABO$_3$ | −8.9 |
| B$_3$O$_4$ | −9.4 | AB$_2$O$_4$ | −11.3 |

At $\mu=-1.25$ the point for ABO$_3$ is $\varphi=-8.9/2+1.25(3/2)=-2.575$. Treating the others likewise gives a hull with vertices A$_2$O$_3$, BA$_2$O$_4$, ABO$_3$ and B$_3$O$_4$. B$_2$O$_3$ lies 0.042 eV per metal atom above it.

AB$_2$O$_4$ can be ruled out at every $\mu$. One unit each of ABO$_3$ and BO has the same composition and the energy $-8.9-2.5=-11.4$, below $-11.3$. As the oxygen contents are equal, $\mu$ cancels from the comparison.

## Why a grid of potentials is not enough

One could now compute the hull on a grid of $\mu$. With a spacing of 0.5 eV starting at zero, the samples at $-1.0$ and $-1.5$ would show ABO$_3$ replaced by BA$_2$O$_4$. They would miss the window from $-1.2$ to $-1.3$ in which both are stable. A finer grid narrows the brackets, but it does not give the transition potentials exactly, and events closer together than its spacing can still be merged.

Because each $\varphi_j$ is linear in $\mu$, the transitions can be solved for. Take a phase $c$ between phases $L$ and $R$, with $x_L\le x_c\le x_R$, and let $t=(x_c-x_L)/(x_R-x_L)$. Its height above the line through $L$ and $R$ is

$$h=\varphi_c-(1-t)\varphi_L-t\varphi_R=a-\mu\rho,$$

$$a=e_c-(1-t)e_L-te_R,\qquad \rho=r_c-(1-t)r_L-tr_R .$$

A hull vertex has $h<0$ relative to its two neighbours. An absent phase has $h>0$ relative to the segment over its $x$. Either condition can fail only where $h=0$, at

$$\mu^*=\frac{a}{\rho}\qquad(\rho\neq0).$$

Since $dh/d\mu=-\rho$, lowering $\mu$ raises phases with $\rho>0$ and lowers those with $\rho<0$. A vertex richer in oxygen than its neighbours' mixture is eventually lifted out of the hull. An absent phase poorer in oxygen than the competing mixture sinks towards the hull, and enters it if no other event changes the hull first. AB$_2$O$_4$ is such a phase at $\mu=-1.25$, but the hull changes before it arrives and it never enters.

These local conditions suffice. A chain that is convex at each interior vertex is convex as a whole, and if no absent phase lies below its segments it is the lower hull. It therefore survives until the first root is met.

At the root three points are collinear, or two coincide, and a hull computed there is ambiguous. The hull just below is not, because

$$\varphi_j(\mu-\varepsilon)=\varphi_j(\mu)+\varepsilon r_j .$$

Ties in $\varphi$ are thus broken by $r$, the smaller value winning, and ties in $h$ by the sign of $\rho$. The scheme is:

1. Build the hull just below the starting potential, with this tie rule.
2. Compute $\mu^*$ for each interior vertex against its neighbours, and for each absent phase against the segment over its $x$.
3. Move to the largest root strictly below the current $\mu$ and rebuild the hull just below it.
4. Stop when no root remains.

There are finitely many triples of phases, hence finitely many roots, and $\mu$ falls at each step, so the procedure ends. Rational arithmetic keeps rounding from deciding a tie.

For the entry of BA$_2$O$_4$ between A$_2$O$_3$ and ABO$_3$, $t=(1/3)/(1/2)=2/3$ and

$$a=-4.6+\tfrac13(5.5)+\tfrac23(4.45)=0.2,\qquad \rho=\tfrac43-\tfrac32=-\tfrac16,\qquad \mu^*=-1.2 .$$

For the exit of ABO$_3$ between BA$_2$O$_4$ and B$_3$O$_4$, $t=(1/6)/(2/3)=1/4$ and

$$a=-4.45+\tfrac34(4.6)+\tfrac14(3.1333)=-0.2167,\qquad \rho=\tfrac32-\tfrac43=\tfrac16,\qquad \mu^*=-1.3 .$$

## Events as reactions and as triangles

At an event $\varphi_c=(1-t)\varphi_L+t\varphi_R$, which is an energy balance for one metal atom moved between $c$ and the mixture, with $|\rho|$ oxygen atoms released. Scaled to whole formula units, the exit of ABO$_3$ reads

$$6\,\mathrm{ABO_3}\to3\,\mathrm{BA_2O_4}+\mathrm{B_3O_4}+2\,\mathrm{O},$$

and $-53.4=-41.4-9.4+2\mu$ again gives $\mu=-1.3$.

The line through the three points can be written $\varphi=\lambda_A(1-x)+\lambda_Bx$. Multiplying by $M_j$ gives, for each phase on it,

$$E_j=\lambda_AN_{A,j}+\lambda_BN_{B,j}+\mu N_{O,j}.$$

For every other phase $E_j$ is at least the right-hand side. These are the conditions for a three-phase triangle of the closed A-B-O diagram, with $\lambda_A$, $\lambda_B$ and $\mu$ as the elements' chemical potentials. Each event is therefore such a triangle. If one phase replaces another at the same interior $x$, two triangles share one potential; this does not occur here.

This gives a test by another route. The closed three-component hull of the ten phases and O$_2$ has eight triangles that do not contain O$_2$. Their potentials agree with the eight tracked events to within $10^{-8}$ eV, and their corners are the three phases $c$, $L$ and $R$ of each event. Where $c$ has the same $x$ as $L$ or $R$, only those two phases react, and the third corner is a neighbour that takes no part.

## The sequence of reductions

Just below $\mu=0$ the stable phases are A$_2$O$_3$, ABO$_3$ and B$_2$O$_3$. As $\mu$ falls, the reactions are:

1. 3 B$_2$O$_3$ → 2 B$_3$O$_4$ + O
2. A$_2$O$_3$ + 2 ABO$_3$ → 2 BA$_2$O$_4$ + O
3. 6 ABO$_3$ → 3 BA$_2$O$_4$ + B$_3$O$_4$ + 2 O
4. B$_3$O$_4$ → 3 BO + O
5. BO → B + O
6. BA$_2$O$_4$ → A$_2$O$_3$ + B + O
7. A$_2$O$_3$ + 2 B → 2 AB + 3 O
8. A$_2$O$_3$ → 2 A + 3 O

The table gives their potentials, the O$_2$ pressures at 1200 K, and the potentials with the thermal estimate made below.

| event | $\mu$ (eV) | $p$ (Torr) | thermal $\mu$ (eV) |
|---|---|---|---|
| 1 | −1.000 | 7×10⁵ | −1.30 |
| 2 | −1.200 | 1.5×10⁴ | −1.50 |
| 3 | −1.300 | 2×10³ | −1.60 |
| 4 | −1.900 | 2×10⁻² | −2.20 |
| 5 | −2.500 | 2×10⁻⁷ | −2.75 |
| 6 | −2.800 | 5×10⁻¹⁰ | −3.05 |
| 7 | −3.267 | 7×10⁻¹⁴ | −3.52 |
| 8 | −3.667 | 3×10⁻¹⁷ | −3.75 |

Event 7 shows what a binary diagram would miss. A$_2$O$_3$ alone is reduced at $-11/3=-3.667$. Metal B lets it be reduced at $(-11+2\times0.6)/3=-3.267$, because forming AB pays part of the cost.

Oxygen content cannot rise along the path. Let $\mu_1>\mu_2$, with equilibrium states $(E_1,N_1)$ and $(E_2,N_2)$ at the same metal content. Each is optimal at its own potential:

$$E_1-\mu_1N_1\le E_2-\mu_1N_2,\qquad E_2-\mu_2N_2\le E_1-\mu_2N_1 .$$

Adding these and cancelling the energies leaves $(\mu_1-\mu_2)(N_2-N_1)\le0$, so $N_1\ge N_2$. At $x=1/2$ the oxygen per metal atom is 1.5 through events 1 and 2, where the sample is pure ABO$_3$. It then falls to 1.333, 1.25, 1.0, 0.75 and 0 after events 3 to 7. Event 8 does not affect this sample, which is already pure AB.

No information about the stable closed diagram is lost. Let $E(\nu)$ be the lowest closed-system energy per metal atom at fixed $x$ and oxygen content $\nu$, with O$_2$ allowed as a phase. By definition $\Phi/M\le E(\nu)-\mu\nu$ for every allowed $\mu$. Mixing of phases makes $E(\nu)$ convex, and adding O$_2$ at zero energy keeps it from rising with $\nu$, so some slope $\mu\le0$ gives equality, and

$$E(\nu)=\max_{\mu\le0}\left[\Phi(\mu)/M+\mu\nu\right].$$

For $x=1/2$ and $\nu=1.3$, between the contents 1.333 and 1.25, the maximum is at event 4. There BA$_2$O$_4$ has $\varphi=-2.0667$ and B$_3$O$_4$ has $-0.6$, so $\Phi/M=\tfrac34(-2.0667)+\tfrac14(-0.6)=-1.70$ and $E=-1.70-1.9(1.3)=-4.17$ eV. Direct closed-system minimisation gives the same value.

## From potential to pressure

For $N$ ideal-gas molecules, each with partition function $Q=Vq/\lambda^3$, the free energy is $-kT\ln(Q^N/N!)$. Its derivative with respect to $N$, for large $N$, is $-kT\ln(Q/N)$. Inserting $N/V=p/kT$ and halving for one atom,

$$\mu=\tfrac12kT\ln\frac{p\lambda^3}{kT\,q}.$$

Here $\lambda$ is the thermal wavelength and $q$ is the product of the spin factor 3 and the rotational and vibrational sums, counted from the molecular ground state. For $^{16}$O$_2$ the rotational sum runs over odd $J$ only, which halves it; summing over all $J$ would lower $\mu$ by $\tfrac12kT\ln2=0.036$ eV at 1200 K. With a bond length of 1.21 Å and a vibrational quantum of 0.196 eV, both rough, 1 bar at 1200 K corresponds to $\mu=-1.355$. Other pressures follow from

$$p=(1\ \mathrm{bar})\,\exp\left[2(\mu+1.355)/kT\right],\qquad kT=0.1034\ \mathrm{eV}.$$

The two ends of the pressure column need care. Event 1 lies near 1000 bar, where the ideal-gas law is crude. At event 8 the pressure means about $2\times10^5$ molecules per cubic metre. It is then a label for $\mu$, which in practice would be set by a reacting gas mixture such as hydrogen and steam.

## Errors in the input energies

Adding $c_AN_{A,j}+c_BN_{B,j}$ to every $E_j$ adds $c_A(1-x_j)+c_Bx_j$ to $e_j$. This is linear in $x$ and drops out of $a$, so the choice of energy origin for the metals does not affect the events. The elements must be shifted along with the compounds. A misjudged energy of a pure metal is different, because it shifts the compounds while the element stays at zero. Events in which that metal appears as a phase can then move: raising every compound by 0.2 eV per B atom moves event 5 from $-2.5$ to $-2.3$ eV.

An error $\delta$ per oxygen atom, such as a misjudged O$_2$ energy, behaves differently. It changes $e_j$ by $\delta r_j$, hence $a$ by $\delta\rho$, and every $\mu^*$ by $\delta$. For $\delta=0.2$ eV the transition pressures at 1200 K change by a factor $\exp(0.4/0.1034)\approx48$.

## What the model leaves out

The value $-11$ eV for A$_2$O$_3$ is roughly that of Ga$_2$O$_3$, and 1200 K is a plausible annealing temperature for it. B is a model metal with several valences. The results are therefore not predictions for a named ternary system, but the neglected effects can be sized.

**Thermal vibration and melting.** Give each atom three oscillators of quantum $\hbar\omega$, contributing $3kT\ln(1-e^{-\hbar\omega/kT})$; the zero-point part already belongs to $E_j$. Rough quanta are 25, 30 and 50 meV for A, B and O in oxides, 15 and 25 meV for the pure metals A and B, and 20 and 25 meV for A and B in AB. Metal A, like gallium, melts near 300 K. With a latent heat of 0.06 eV per atom, taken as constant, melting lowers its free energy at 1200 K by $0.06(1200/300-1)=0.18$ eV per atom.

The same eight reactions occur in the same order, at the potentials in the last column. Events 1 to 4 all move by $-0.30$ eV, which lowers their O$_2$ pressures about 300-fold from those in the table. In this estimate the cations vibrate alike in every oxide and cancel, leaving the free energy of one bound oxygen atom. Event 8 moves by only $-0.08$ eV, partly because melting favours the metal and contributes $+2(0.18)/3=+0.12$ eV.

The shift changes a practical answer. In air, with 160 Torr of O$_2$, $\mu=-1.435$. The 0 K energies place this beyond event 3 and give A$_2$O$_3$, BA$_2$O$_4$ and B$_3$O$_4$. The thermal energies place it before event 2 and give A$_2$O$_3$, ABO$_3$ and B$_3$O$_4$. The margin is only 0.06 eV. It rests on the rough oxygen quantum: 40 meV would give a shift of $-0.35$ eV, while 70 meV would give $-0.22$ eV, put event 2 at $-1.42$ eV and make BA$_2$O$_4$ stable in air. It also rests on the cations vibrating alike in every oxide. Because $|\rho|$ is only $1/6$ for event 2, small differences between oxides are magnified: cation quanta 5% lower in BA$_2$O$_4$ alone would raise this event to $-1.41$ eV and add BA$_2$O$_4$ to the phases stable in air. At $10^{-6}$ Torr of O$_2$, $\mu=-2.411$ and both give A$_2$O$_3$, BA$_2$O$_4$ and BO.

**Cation mixing.** Randomly placing two kinds of cation on fully occupied sites lowers the free energy by at most $kT\ln2=0.072$ eV per metal atom. If one side of a reaction between phases of fixed composition gained all of this and the other none, the event would move by $0.072/|\rho|$. This bound is 0.10 eV for event 7 but 0.43 eV where $|\rho|=1/6$, as in events 2 and 3. For event 8 the formula gives 0.05 eV, but only one metal takes part, so mixing at fixed composition does not move it. It is not a limit for dilute solutions, where the free energy per dissolved atom falls as $kT$ times the logarithm of its share. If A and B formed an ideal metallic solution, a sample with one A atom in $10^4$ metal atoms would lose its last oxide at $-3.03$ eV instead of $-3.27$ eV. The thermal potentials of events 2 and 3 are 0.06 and 0.16 eV from the value in air, so mixing could reverse the verdict on ABO$_3$. Solid solutions need their own free-energy curves, sampled as additional points on the hull.

**Loss of metal as vapour.** Gallium oxide loses gallium as Ga$_2$O gas under reducing conditions, which breaks the assumption that the metals stay in the sample. For A$_2$O$_3$ → A$_2$O(gas) + 2 O, the equilibrium vapour pressure varies as $\exp(-2\mu/kT)$. A rough estimate takes a formation energy of $-0.9$ eV for a bent molecule of masses 70, 70 and 16 u, with 1.8 Å bonds at 140° and quanta of 100, 60 and 20 meV. With the thermal energies it gives $10^{-11}$ Torr at the vacuum condition above, 0.03 Torr at event 7 and 2 Torr at event 8. These are orders of magnitude only: a formation energy lower by 0.1 eV multiplies them by 2.6, and halving the 20 meV quantum nearly doubles them.

In a closed vessel of small volume the last reductions may still be followed at nearly fixed metal ratio. Under continuous pumping A is carried away. If B is less volatile, $x$ drifts towards B, and the fixed metal ratio assumed here no longer holds. The numerical output below lists the computed potentials, pressures and stable phases.

## Calculated quantities

```
phases; phi and height above hull at mu = -1.25 eV
name, E (eV/f.u.), x_B, O/metal, phi, height (eV/metal atom)
A         0.0  0.000  0.000  0.0000  3.6250
B         0.0  1.000  0.000  0.0000  1.4667
AB       -0.6  0.500  0.000 -0.3000  2.2750
A2O3    -11.0  0.000  1.500 -3.6250  0.0000
BO       -2.5  1.000  1.000 -1.2500  0.2167
B3O4     -9.4  1.000  1.333 -1.4667  0.0000
B2O3     -6.6  1.000  1.500 -1.4250  0.0417
BA2O4   -13.8  0.333  1.333 -2.9333  0.0000
ABO3     -8.9  0.500  1.500 -2.5750  0.0000
AB2O4   -11.3  0.667  1.333 -2.1000  0.1056
hull just below mu = 0: A2O3 ABO3 B2O3
reactions as mu falls | hull afterwards
1: 3 B2O3 -> 2 B3O4 + O | A2O3 ABO3 B3O4
2: A2O3 + 2 ABO3 -> 2 BA2O4 + O | A2O3 BA2O4 ABO3 B3O4
3: 6 ABO3 -> 3 BA2O4 + B3O4 + 2 O | A2O3 BA2O4 B3O4
4: B3O4 -> 3 BO + O | A2O3 BA2O4 BO
5: BO -> B + O | A2O3 BA2O4 B
6: BA2O4 -> A2O3 + B + O | A2O3 B
7: A2O3 + 2 B -> 2 AB + 3 O | A2O3 AB B
8: A2O3 -> 2 A + 3 O | A AB B
T = 1200 K, kT = 0.1034 eV, mu_O at 1 bar O2 = -1.355 eV
event, mu (eV), p_O2 (Torr), O/metal after at x_B = 0.5
1: -1.000  7.2e+05  1.500
2: -1.200  1.5e+04  1.500
3: -1.300  2.2e+03  1.333
4: -1.900  2.0e-02  1.250
5: -2.500  1.8e-07  1.000
6: -2.800  5.4e-10  0.750
7: -3.267  6.5e-14  0.000
8: -3.667  2.9e-17  0.000
with rough thermal free energies: event, mu (eV), p_O2 (Torr)
1: -1.297  2.3e+03
2: -1.497  4.8e+01
3: -1.597  6.9e+00
4: -2.197  6.3e-05
5: -2.748  1.5e-09
6: -3.048  4.5e-12
7: -3.523  4.6e-16
8: -3.748  5.9e-18
air: p_O2 = 1.6e+02 Torr, mu = -1.435 eV
  0 K energies: A2O3 BA2O4 B3O4 | thermal: A2O3 ABO3 B3O4
vacuum: p_O2 = 1.0e-06 Torr, mu = -2.411 eV
  0 K energies: A2O3 BA2O4 BO | thermal: A2O3 BA2O4 BO
wrong all-atom hull at mu = -0.5 eV: A2O3 BA2O4 B3O4 | right: A2O3 ABO3 B2O3
closed energy, x_B = 0.5, O/metal = 1.3: -4.1700 eV; from inverse transform -4.1700 eV
O2 molecules per m^3 at last 0 K-energy event: 2.3e+05
mixing bound kT ln2 = 0.072 eV/metal atom; bound on mu shift 0.05 to 0.43 eV
melting of A lowers its free energy by 0.18 eV/atom
A2O vapour (Torr) in vacuum and at last two thermal events: 1.4e-11 3.0e-02 2.3e+00
```
